# Counting hydrogens in silicon hydride clusters: rings, multiple bonds and unused valences

A model of particle formation in silane gas needs a hydrogen number for every cluster it contains. If that number is guessed, the errors spread. Giving each silicon atom the four hydrogens it had in silane turns a ten-atom cluster into $\mathrm{Si_{10}H_{40}}$, which has no valences left to hold it together. A cage of ten silicon atoms discussed below has four six-membered rings. Subtracting two hydrogens for each of them from the 22 of a cluster without rings gives $\mathrm{Si_{10}H_{14}}$, but the cage carries sixteen. A wrong hydrogen number also puts the wrong amount of $\mathrm{H_2}$ into the gas, and so falsifies the pressure. The correct number follows from counting valences, provided that it is clear what is being counted.

Take a neutral cluster of $n$ silicon atoms and $h$ hydrogen atoms. Each silicon atom has four valences, that is, it can take part in four two-electron bonds. Each hydrogen atom forms one bond, to one silicon atom. For the moment let every silicon valence be used, so that there are no unpaired electrons and no lone pairs, and let no hydrogen atom bridge two silicon atoms. The cluster is connected: one can go from any silicon atom to any other along Si–Si bonds.

Two silicon atoms that are bonded at all will be called linked, whatever the order of their bond. Let $L$ be the number of linked pairs, and let $B$ be the sum of the bond orders over these pairs, so that a single bond contributes 1, a double bond 2 and a triple bond 3. Every bond has two ends. An Si–Si bond of order one uses a valence on each of two silicon atoms, and an Si–H bond uses one silicon valence. The silicon atoms supply $4n$ valences altogether, hence

$$
4n = 2B + h, \qquad\text{or}\qquad h = 4n - 2B .
$$

The hydrogen number is therefore fixed by the total Si–Si bond order. What remains is to express $B$ through the shape of the skeleton.

Start with one silicon atom and attach the others one at a time, each by a single bond to an atom already present. The first atom needs no link and each of the other $n-1$ atoms needs one. The result is connected and has no rings, since each new atom is attached at one point. Conversely, every connected skeleton without rings can be built in this way: it has an atom with one link, at which it can be taken apart, and the argument repeats on what is left. With single bonds throughout, $B=n-1$ and

$$
h = 4n - 2(n-1) = 4n - 2n + 2 = 2n+2 .
$$

This is the saturated acyclic cluster. Branching does not matter, because the count of links does not depend on where each atom is attached. For $n=1$ the formula gives silane, $\mathrm{SiH_4}$, and for $n=2$ disilane, $\mathrm{Si_2H_6}$.

Now add a link between two silicon atoms that are not yet linked. A path between them already exists, because the skeleton is connected. The new link closes that path to a ring. To say how many rings are independent, one needs a rule for combining them: put the links of two rings together and strike out every link that occurs twice. A ring is independent of a set of others if it cannot be produced from them by such combinations. The ring just closed contains the new link, which no earlier ring contains, so it is independent of all earlier ones.

The new link may close several rings at once, if there are several paths between its ends. Only one of them counts. Take two rings that both contain the new link and combine them. The new link is struck out, and what remains consists of old links. Each ring has two links at every atom it passes, and striking out links in pairs keeps the number at each atom even. A set of links with this property is a collection of rings: a walk along it can leave every atom that it enters, so in a finite cluster it must return to an atom already visited and close a ring; remove that ring, and the rest has the same property. The two rings through the new link thus differ by earlier rings, and the second adds nothing independent.

Every connected skeleton can be built in this way. Removing one link from a ring leaves the skeleton connected, and this can be repeated until no ring is left; putting the links back one at a time restores the skeleton. Each link beyond the $n-1$ needed for connection therefore raises the number $r$ of independent rings by one:

$$
r = L-(n-1), \qquad\text{or}\qquad L = n-1+r .
$$

A multiple bond adds bond order without adding a link. Let $p$ be the number of additional bonds, one for each double bond and two for each triple bond. Then $B=L+p=n-1+r+p$, and the valence balance becomes

$$
\begin{aligned}
h &= 4n-2(n-1+r+p)\\
  &= 2n+2-2(r+p).
\end{aligned}
$$

Every independent ring and every additional bond removes two hydrogens for the same reason: each is one more unit of Si–Si bond order, and it occupies one valence at each of its two ends. Since $r$ and $p$ cannot be negative, $2n+2$ is the largest hydrogen number of a connected cluster. The formula also requires $h$ to be even.

Connectedness enters through the constant 2. If the atoms form $c$ separate pieces, the formula holds for each piece with its own constant, and the sum over pieces is

$$
h = 2n+2c-2(r+p).
$$

Two separate disilane molecules have $n=4$, $c=2$ and twelve hydrogens, two more than one acyclic cluster of four atoms. Joining two pieces by a single bond costs one hydrogen on each, which leave as $\mathrm{H_2}$.

The limits of the formula show how the hydrogen content changes as particles grow. In a long chain $h/n=2+2/n$ tends to 2. Closing the chain into a single large ring gives $h=2n$, so that every atom is an $\mathrm{SiH_2}$ group. If the number of rings grows in proportion to the number of atoms, with one independent ring for every $k$ atoms and no multiple bonds, the hydrogen content per atom of a large cluster tends to $2-2/k$, since

$$
\frac{h}{n}=2+\frac{2}{n}-\frac{2(r+p)}{n}.
$$

A compact particle with a silicon interior must approach $(r+p)/n=1$ as its surface becomes a small part of the whole. Without any hydrogen, and with all valences still used, $r+p=n+1$.

The formula says nothing about whether a bond pattern is stable. All patterns for five labelled silicon atoms can be listed by computer, with bond orders up to three and at most four bonds per atom. There are 10,760 connected ones, and their hydrogen numbers are 0, 2, 4, 6, 8, 10 and 12. Many of these patterns would be severely strained as molecules. Counting permits them; energies and reaction rates decide which are found.

Reactive clusters often have valences that are not used for bonds. Let $u$ be their number. A radical site, a silicon atom with three bonds and one unpaired electron, contributes 1. A silylene site, a silicon atom with two bonds and a lone pair, contributes 2. The balance of valences is then $4n=2B+h+u$, and the same substitution for $B$ gives

$$
h = 2n+2-2(r+p)-u .
$$

Now it is $h+u$ that must be even, so a neutral cluster with an odd number of hydrogens has an odd number of unused valences. It is useful to solve for the part that describes structure:

$$
D \equiv n+1-\frac{h}{2} = r+p+\frac{u}{2}.
$$

The composition determines the hydrogen deficit $D$, but not how it is divided. For $\mathrm{Si_2H_4}$, $D=2+1-2=1$. This can be the double bond of disilene, $\mathrm{H_2Si{=}SiH_2}$, or the lone pair of silylsilylene, $\mathrm{H_3Si{-}SiH}$. A mass spectrometer that yields only the composition cannot tell them apart.

The deficit also follows growth steps. Inserting $\mathrm{SiH_2}$ into an Si–H bond raises $n$ by 1 and $h$ by 2, so $D$ is unchanged: this step lengthens or branches a cluster but makes no ring. If two clusters join and release one $\mathrm{H_2}$, the new deficit is

$$
n_1+n_2+1-\frac{h_1+h_2-2}{2}
=\left(n_1+1-\frac{h_1}{2}\right)+\left(n_2+1-\frac{h_2}{2}\right)=D_1+D_2 .
$$

Loss of $\mathrm{H_2}$ from a single cluster raises its deficit by one, whether the freed valences close a ring, form a double bond or remain as a lone pair.

The assumption of four valences can be compared with a calculated electron distribution. With the density matrix $\mathbf P$ and the overlap matrix $\mathbf S$ of a closed-shell Hartree–Fock calculation, the Mayer bond order between atoms A and B is

$$
b_{AB}=\sum_{\mu\in A}\sum_{\nu\in B}(\mathbf{PS})_{\mu\nu}(\mathbf{PS})_{\nu\mu},
$$

where $\mu$ and $\nu$ run over the basis functions on the two atoms. In the minimal STO-3G basis, with Si–Si distances set to 2.35 Å in disilane, 2.34 Å in cyclotrisilane, 2.15 Å in planar disilene and 2.40 Å in silylsilylene, the Si–Si bond orders are 0.91, 0.92, 1.89 and 0.94. No bond order in these four molecules, including those to hydrogen, is further than 0.12 from a whole number. Rounded, they give one ring for cyclotrisilane, one additional bond for disilene and two unused valences for silylsilylene. The planar disilene is a simplification: the real molecule is bent at both silicon atoms, which lowers its Si–Si bond order. Bond orders also depend on the basis and on their definition, so this supports the bookkeeping but does not measure a valence.

A bridging hydrogen shows where the bookkeeping becomes unclear. In a model of $\mathrm{Si_2H_2}$ with both hydrogens off the Si–Si axis and each equally far from the two silicon atoms, with an Si–Si distance of 2.21 Å and Si–H distances of 1.67 Å, each Si–H bond order is 0.47 and the Si–Si bond order is 1.34. The composition still gives $D=2$, but the calculated bonding offers no whole numbers from which to assign additional bonds and unused valences. Charged clusters need a separate count as well, because a charge changes the number of electrons available for bonds.

The hydrogen that a cluster does not keep must appear elsewhere. If it all leaves as $\mathrm{H_2}$, growth from silane has the overall balance

$$
n\,\mathrm{SiH_4}\rightarrow \mathrm{Si}_n\mathrm{H}_h+m\,\mathrm{H_2},
\qquad 4n=h+2m .
$$

Solving for $m$ and inserting $h=2n+2-2D$ gives

$$
m=2n-\frac h2=2n-(n+1-D)=n-1+D .
$$

On the left there are $n$ molecules, on the right $1+m=n+D$. The number of molecules rises by $D$ for each cluster formed. In a closed vessel at fixed temperature, with an ideal gas and clusters that stay in the gas, the total pressure therefore changes by

$$
\Delta P = D\,P_{\rm cl},
$$

where $P_{\rm cl}$ is the partial pressure of the clusters. Growth into saturated acyclic clusters leaves the pressure unchanged, however large they become. Each independent ring adds one molecule of gas per cluster.

As an example take the cage $\mathrm{Si_{10}H_{16}}$, which has the skeleton of adamantane and is a small piece of the diamond lattice. Four corner atoms are joined in pairs through six bridging atoms, one for each pair of corners. Each bridging atom has two Si–Si bonds, so there are 12. Each corner has three and carries one hydrogen; each bridging atom carries two. The direct count is $4\times1+6\times2=16$.

The cage shows four six-membered rings, one for each choice of three corners. The two links through a given bridging atom belong to two of these rings, because the ring must contain both neighbouring corners and the third can be either of the other two. When all four rings are combined, every link is therefore struck out. Any one ring is the combination of the other three, and $r=12-(10-1)=3$. The formula gives

$$
h=2\times10+2-2\times3=16,
$$

in agreement with the direct count. The cage has 1.60 hydrogens per silicon atom; the acyclic cluster $\mathrm{Si_{10}H_{22}}$ has 2.20.

Let a closed vessel hold 1.00 Torr of silane at 900 K, and let 10 % of the silane become this cage. The silane consumed is 0.100 Torr, and ten silicon atoms go into each cluster, so $P_{\rm cl}=0.100/10=0.010$ Torr. Each cage releases $m=10-1+3=12$ molecules of hydrogen, which makes 0.120 Torr. The pressure rises by

$$
\Delta P=0.010+0.120-0.100=0.030\ \text{Torr}=3P_{\rm cl}.
$$

If the same silane went into $\mathrm{Si_{10}H_{22}}$ instead, the hydrogen pressure would be 0.090 Torr and the total pressure would not change. The three rings account for the whole difference.

A temperature near 900 K and a silane pressure near 1 Torr are roughly those of thermal silicon deposition at low pressure. The conversion of 10 % into one kind of cluster is a round number chosen for easy arithmetic; a film reactor is run to keep such conversion small, and real clusters have a spread of sizes. A real reactor also breaks the assumption that all silicon stays in the gas. Film growth, $\mathrm{SiH_4}\rightarrow\mathrm{Si}+2\mathrm{H_2}$, replaces one gas molecule by two. If 1.0 % of the initial silane forms film, the pressure rises by 0.010 Torr, as much as one ring in every cluster would give. With 10 % going to film the rise is 0.10 Torr, more than three times the signal of the cage. The contribution $D\,P_{\rm cl}$ can thus be read from the pressure only if the film is measured separately, and even then it does not distinguish rings from additional bonds or unused valences. In a flow reactor held at constant pressure, the same balance changes the molar flow instead.

Heat can also remove hydrogen from the finished cage and leave silylene sites. An estimate comes from the reaction $\mathrm{SiH_4}\rightleftharpoons\mathrm{SiH_2}+\mathrm{H_2}$. Its equilibrium constant, as a pressure, is

$$
K=\frac{P_{\mathrm{SiH_2}}P_{\mathrm{H_2}}}{P_{\mathrm{SiH_4}}}
=k_{\rm B}T\,\frac{z_{\mathrm{SiH_2}}\,z_{\mathrm{H_2}}}{z_{\mathrm{SiH_4}}}\,
e^{-\Delta E/k_{\rm B}T},
$$

where $z$ is the partition function per volume for translation, rotation and vibration, including the zero-point energy, and $\Delta E$ is the electronic reaction energy. Coupled cluster theory with single and double excitations in the cc-pVTZ basis, at fixed model geometries, gives $\Delta E=2.56$ eV, or 2.27 eV with the zero-point energy. Rigid rotors and harmonic frequencies from Hartree–Fock theory in the 6-31G* basis then give $K=9\times10^{-4}$ Torr at 900 K and 0.26 Torr at 1100 K.

Silane has six pairs of hydrogens that can leave together, and the cage has six $\mathrm{SiH_2}$ groups with one pair each. The numbers of ways to lose both hydrogens of a pair from one silicon atom are thus equal. As a simple assumption, the reaction energy and the remaining factors are also taken to be equal, so that $K$ is carried over to the cage unchanged. The ratio of cages with one silylene site to saturated cages is then $K/P_{\mathrm{H_2}}$. At 900 K and 0.120 Torr of hydrogen it is about $8\times10^{-3}$, so roughly one cage in a hundred would have a silylene site. At 1100 K, with the hydrogen pressure held fixed, the ratio is about 2. If the ratio is really of that size, further losses can no longer be ignored, and the saturated formula fails as a description of the typical cluster. The count with $u$ included still applies.

These figures illustrate the estimate and are not predictions for the cage. An error of 0.1 eV in the reaction energy changes $K$ at 900 K by a factor of about 3.6, and one of 0.3 eV by a factor of almost 50. The estimate leaves out the loss of one hydrogen from each of two neighbouring silicon atoms, which may compete with the formation of silylene sites. It also leaves out higher excitations, cage strain, the influence of neighbouring silicon atoms and the time needed to reach equilibrium. The same equilibrium acts on the 0.90 Torr of remaining silane: at a fixed hydrogen pressure of 0.120 Torr it would allow about 0.007 Torr of free $\mathrm{SiH_2}$, which is comparable with the pressure signal of one ring. If this $\mathrm{SiH_2}$ inserts into silane, the product is disilane, with $D=0$, and the extra molecule disappears from the balance again. How much free $\mathrm{SiH_2}$ is present is a question of reaction rates, which valence counting cannot answer.
